\section*{Curvature and fractional charge in NaCl dissociation with hybrid density functionals, part 1}

(Sections cited here and not found follow in the second part.)

\section{A fractional charge at 60 bohr}

When the energy of NaCl at an internuclear distance of $R=60$ bohr is minimized with the global hybrid PBE0, spin-unrestricted and in the 6-31+G* basis, the chlorine atom carries an excess charge of $0.347$ electron. The charge does not vanish when the atoms are separated further: at infinite distance it is $0.308$ electron, and the energy lies $0.0157$ Ha ($0.43$ eV) below that of the two neutral atoms computed with the same functional. In the larger aug-cc-pVTZ basis these three numbers are about $0.339$ electron, $0.301$ electron and $0.0148$ Ha ($0.40$ eV). The long-range-corrected functional LC-$\omega$PBE with $\omega=0.4$ bohr$^{-1}$ gives $0.000$ electron at 60 bohr. Full exact exchange at long range is not the whole explanation, however. The same functional with $\omega=0.02$ bohr$^{-1}$ also has full exact exchange as $R\to\infty$ and leaves the neutral atoms unstable, while a global hybrid with an exact-exchange fraction above $0.607$ makes them stable at infinite separation.

Hartree atomic units are used. The theory is spin-unrestricted generalized Kohn--Sham theory with one determinant and $S_z=0$. Exact exchange is evaluated with the kernel
\begin{equation}
w(r)=\frac{a+b\,\mathrm{erf}(\omega r)}{r},
\end{equation}
and the remaining exchange and all correlation are semilocal. The global hybrids have $b=0$ and semilocal exchange $(1-a)E_x^{\rm PBE}$, with $a=0$ for PBE and $a=1/4$ for PBE0. LC-$\omega$PBE, abbreviated LC, has $a=0$, $b=1$, and short-range exchange from the Henderson--Janesko--Scuseria model hole. All use PBE correlation. Fragment $A$ is the metal, fragment $B$ the halogen, and $q\in[0,1]$ is the charge moved from $A$ to $B$. The ionization energy $I$ of $A$ and the electron affinity $\mathcal A$ of $B$ are total-energy differences of the functional in question, and $I>\mathcal A$. The numbers were obtained on atom-centred grids of 40 radial and 86 angular points; the fourth decimal of the energies in Ha is given for comparison within this setup and is not always converged with respect to the grid. The basis matters more: going from 6-31+G* to aug-cc-pVTZ raises $I-\mathcal A$ by about $0.002$ Ha and the frontier-level difference $\Delta$ defined below by $0.003$ to $0.004$ Ha for PBE0 and LC, without changing any sign or ordering used in the argument.

\section{The exact reference}

At large $R$ the coupling between the neutral configuration $A\,B$ and the ionic configuration $A^+B^-$ decays exponentially. A state with mean transferred charge $q$ is then a mixture with weight $1-q$ of the neutral and $q$ of the ionic configuration. The neutral configuration has energy $E(0)$, and the ionic one has $E(0)+I-\mathcal A-1/R$ up to polarization terms of order $R^{-4}$. The mixture has
\begin{equation}
E_{\rm exact}(q,R)=E(0)+q\left(I-\mathcal A-\frac1R\right). \label{exact}
\end{equation}
A linear function on $[0,1]$ has its minimum at an end point, so the charge is 1 for $R<R_c=1/(I-\mathcal A)$ and 0 for $R>R_c$, apart from the narrow avoided crossing at $R_c$. Equation~(\ref{exact}) contains two separate linearities: the fragment energies are linear in $q$, and the interaction is $-q/R$. An approximate functional can violate either.

\section{The energy of one determinant spread over two fragments}

In the neutral state the metal has one spin-up electron in its valence $s$ orbital $u$, and the halogen has an empty spin-up $p_z$ orbital $v$, with $z$ along the axis. All other occupied orbitals are taken to lie on one fragment. A determinant moves a fraction of an electron by sharing one orbital,
\begin{equation}
\phi=\sqrt{1-q}\,u+\sqrt q\,v .
\end{equation}
Overlap between the fragments is neglected, so $\phi$ is normalized. The spin-up density matrix has four blocks,
\begin{align}
\gamma_{AA}&=\gamma_A^{\rm rest}+(1-q)\,|u\rangle\langle u|, &
\gamma_{AB}&=\sqrt{q(1-q)}\,|u\rangle\langle v|,\nonumber\\
\gamma_{BB}&=\gamma_B^{\rm rest}+q\,|v\rangle\langle v|, &
\gamma_{BA}&=\gamma_{AB}^\dagger .
\end{align}
The off-diagonal block is forced by the determinant. The $AA$ block of $\gamma^2=\gamma$ reads $\gamma_{AA}^2+\gamma_{AB}\gamma_{BA}=\gamma_{AA}$, and its trace gives $\mathrm{Tr}\,\gamma_{AB}\gamma_{BA}=\sum_i n_i(1-n_i)$, where $n_i$ are the eigenvalues of $\gamma_{AA}$. For one shared pair this is $q(1-q)$. In the freely minimized PBE0 dimer the trace, summed over both spins in L\"owdin-orthogonalized basis functions, is $0.2265$, and $q(1-q)$ from the Mulliken charge is $0.2265$, so one pair carries the transfer in this case.

The energy separates term by term. The density $\gamma(\mathbf r,\mathbf r)$ receives $u(\mathbf r)v(\mathbf r)$ from the off-diagonal blocks, which vanishes without overlap, and so does the kinetic cross term $\langle u|T|v\rangle$. The semilocal energy is an integral over a function of the local density and its gradient, and therefore a sum of fragment parts. The classical Coulomb energy between the fragments is, at monopole order, the sum of the nucleus--nucleus, the two nucleus--electron and the Hartree cross terms, with $Z_A-q$ electrons on $A$ and $Z_B+q$ on $B$:
\begin{align}
R\,E_{\rm Coul}&=Z_AZ_B-Z_A(Z_B+q)-Z_B(Z_A-q)+(Z_A-q)(Z_B+q)\nonumber\\
&=[Z_A-(Z_A-q)]\,[Z_B-(Z_B+q)]=-q^2 .
\end{align}
The exact-exchange energy is $-\tfrac12\sum_\sigma\iint|\gamma_\sigma(\mathbf r,\mathbf r')|^2w(|\mathbf r-\mathbf r'|)$. The regions with $\mathbf r$ and $\mathbf r'$ on the same fragment give fragment terms. The region with $\mathbf r$ on $A$ and $\mathbf r'$ on $B$, and its mirror image, give equal contributions, which cancels the factor $\tfrac12$:
\begin{equation}
E_x^{AB}=-q(1-q)\iint u^2(\mathbf r)\,v^2(\mathbf r')\,w\;\simeq\;-\frac{\alpha\,q(1-q)}{R},
\qquad \alpha=a+b\,\mathrm{erf}(\omega R).
\end{equation}
The last step replaces the kernel by its value $w(R)=\alpha/R$ at the distance between the centres.

What remains on each fragment is the same functional evaluated with $\gamma_{AA}$ or $\gamma_{BB}$, that is, an atom with one fractionally occupied orbital. At monopole order the cross terms do not depend on the orbital shapes, so each fragment can be minimized by itself at fixed $q$. With $E_\infty(q)=E_A(N_A-q)+E_B(N_B+q)$ the sum of these minima,
\begin{equation}
E(q,R)=E_\infty(q)-\frac{q^2}{R}-\frac{\alpha\,q(1-q)}{R}
=E_\infty(q)-\frac{\alpha q}{R}-\frac{(1-\alpha)\,q^2}{R}. \label{EqR}
\end{equation}
The fragments have no dipoles, by inversion symmetry, so the first neglected electrostatic term is the interaction of the metal charge $q$ with the quadrupole of the $p_z$ hole of weight $1-q$. For a $p_z$ orbital $\langle P_2(\cos\theta)\rangle=\tfrac32\cdot\tfrac35-\tfrac12=\tfrac25$, so the term has the size $q(1-q)\tfrac25\langle r^2\rangle/R^3$. With $\langle r^2\rangle=4.888$ bohr$^2$ for Cl $3p$ it is $0.25\times0.4\times4.888/60^3\approx2\times10^{-6}$ Ha at $q=0.5$.

Equation~(\ref{EqR}) can be compared with the full energy of the dimer determinant built from the fractional-atom orbitals, less $E_\infty(q)$. At $R=60$ bohr and $q=0.5$, PBE0 has $-(0.25+0.25\times0.25)/60=-0.005208$ Ha against $-0.005207$ Ha from the dimer integrals. LC with $\omega=0.4$ has $\alpha=1.0000$ and $-0.5/60=-0.008333$ Ha against $-0.008334$ Ha. LC with $\omega=0.02$ has $\alpha=\mathrm{erf}(1.2)=0.9103$ and $-(0.25+0.9103\times0.25)/60=-0.007960$ Ha against $-0.007954$ Ha. This last deviation, $6\times10^{-6}$ Ha, exceeds the quadrupole estimate, because replacing the kernel by $w(R)$ has an error of its own. The function $\mathrm{erf}(\omega r)/r$ is the potential of a normalized Gaussian, so $\nabla^2w=-(4\omega^3/\sqrt\pi)e^{-\omega^2R^2}=-4.3\times10^{-6}$ a.u. at $\omega R=1.2$. The spherical part of the second-order Taylor term of the averaged kernel is $\tfrac16(\langle r^2\rangle_A+\langle r^2\rangle_B)\nabla^2w$. With $\langle r^2\rangle=17.764$ and $4.888$ bohr$^2$ it changes $E_x^{AB}$ by $0.25\times3.78\times4.3\times10^{-6}\approx+4\times10^{-6}$ Ha. The quadrupole term adds up to $2\times10^{-6}$ Ha; the cross exchange contains the quadrupole of $v^2$ with the opposite sign and cancels part of it.

Three properties follow from Eq.~(\ref{EqR}). For $\alpha=1$ the interaction is $-q/R$, as in Eq.~(\ref{exact}): exchange supplies the $-q(1-q)/R$ that turns the mean-field attraction $-q^2/R$ of two fractional charges into the attraction of two unit charges present with probability $q$. At $q=0$ and $q=1$ the interaction is independent of $\alpha$, so every functional places the crossing of the two integer states at its own $1/(I-\mathcal A)$, which is $16.4$ bohr for PBE0 and $17.5$ bohr for LC. For $\alpha<1$ the interaction has curvature $-2(1-\alpha)/R$, which is negative and vanishes as $R\to\infty$. The missing exchange between the fragments therefore cannot be the cause of a fractional charge at dissociation. That cause lies in $E_\infty(q)$.

\section{The stability condition}

The fragment energy depends on the orbitals and occupations through $\gamma=\sum_i f_i|\psi_i\rangle\langle\psi_i|$, and the generalized Kohn--Sham operator is $F=\delta E/\delta\gamma$. At the minimum the energy is stationary under orthonormality-preserving changes of the orbitals, so only the explicit dependence on $f_i$ contributes to the derivative: $dE/df_i=\langle\psi_i|F|\psi_i\rangle=\varepsilon_i$. This is Janak's theorem, and it requires a differentiable energy functional. The occupation of $v$ is $q$ and that of $u$ is $1-q$, so
\begin{equation}
g_\infty(q)\equiv\frac{dE_\infty}{dq}=\varepsilon_B(q)-\varepsilon_A(1-q).
\end{equation}
At $q=0.5$ the central difference of $E_\infty$ between $q=0.49$ and $0.51$ is $0.063005$ Ha for PBE0 against an eigenvalue difference of $0.063006$ Ha, and both are $0.057730$ Ha for LC. Differentiating the interaction, $\frac{d}{dq}[-q^2-\alpha q+\alpha q^2]=-2q-\alpha(1-2q)$, gives
\begin{equation}
g(q,R)=g_\infty(q)-\frac{2q+\alpha(1-2q)}{R}. \label{slope}
\end{equation}
Two atomic quantities fix the end points: $\Delta=g_\infty(0)=\varepsilon_L(B)-\varepsilon_H(A)$, from the lowest empty spin-up level of the neutral halogen and the highest occupied level of the neutral metal, and $g_1=g_\infty(1)=\varepsilon_H(B^-)-\varepsilon_L(A^+)$. The neutral state is a local minimum if $g(0,R)>0$ and the ionic state if $g(1,R)<0$:
\begin{equation}
\text{neutral: }\ \Delta>\frac{\alpha}{R},\qquad \text{ionic: }\ g_1<\frac{2-\alpha}{R}. \label{ends}
\end{equation}
If $\Delta<0<g_1$, the first condition fails at every $R$ and the second for $R>(2-\alpha)/g_1$. The slope then changes sign from negative to positive inside the interval, and the minimum is fractional out to infinite distance.

The sign of $\Delta$ is tied to the curvature $\kappa(q)=g_\infty'(q)$. Integration by parts with the antiderivative $-(1-q)$ of unity gives
\begin{align}
I-\mathcal A&=E_\infty(1)-E_\infty(0)=\int_0^1g_\infty\,dq\nonumber\\
&=\big[-(1-q)g_\infty\big]_0^1+\int_0^1(1-q)\kappa\,dq=\Delta+C,
\end{align}
with $C=\int_0^1(1-q)\kappa\,dq$. Inserting the definition of $\Delta$ into $C=I-\mathcal A-\Delta$ splits it into $C_A=I+\varepsilon_H(A)$ and $C_B=-\varepsilon_L(B)-\mathcal A$, the amounts by which each frontier eigenvalue misses the corresponding energy difference. At dissociation the neutral atoms are locally stable if and only if
\begin{equation}
C_A+C_B<I-\mathcal A . \label{criterion}
\end{equation}
For constant $\kappa$ one has $C=\kappa/2$, and the condition becomes $\kappa<2(I-\mathcal A)$. A functional need not be free of curvature; the weighted curvature $C$ only has to stay below $I-\mathcal A$.

The atomic quantities come from self-consistent calculations with fixed occupations in each reflection-symmetry block, the fractional one in Na $3s$ or Cl $3p_z$. In Ha:
\begin{center}
\begin{tabular}{lrrrrr}
 & $I-\mathcal A$ & $C_A$ & $C_B$ & $\Delta$ & $g_1$\\
PBE & 0.0603 & 0.0833 & 0.1523 & $-0.1752$ & 0.2657\\
PBE0 & 0.0609 & 0.0612 & 0.1014 & $-0.1017$ & 0.1987\\
LC, $\omega=0.02$ & 0.0604 & 0.0720 & 0.1410 & $-0.1527$ & 0.2439\\
LC, $\omega=0.4$ & 0.0572 & $-0.0017$ & $-0.0011$ & 0.0600 & 0.0525
\end{tabular}
\end{center}
For PBE0, $I=0.1940$, $\mathcal A=0.1331$, $\varepsilon_H=-0.1328$ and $\varepsilon_L=-0.2345$ Ha give $C_A=0.1940-0.1328=0.0612$, $C_B=0.2345-0.1331=0.1014$ and $\Delta=0.0609-0.1626=-0.1017$ Ha ($-2.77$ eV). For LC at $\omega=0.4$, $I=0.1911$, $\mathcal A=0.1339$, $\varepsilon_H=-0.1928$ and $\varepsilon_L=-0.1328$ Ha give $\Delta=0.0572+0.0028=0.0600$ Ha ($1.63$ eV). Among these four functionals $I-\mathcal A$ varies by less than $0.004$ Ha, while $C$ runs from $-0.003$ to $0.236$ Ha. The gap between the two integer-charge states is nearly the same for all four, and the curvature decides. The values of $g_1$ involve the highest level of Cl$^-$. With PBE this level is positive, about $+0.01$ Ha, and is held only by the finite basis; $g_1$ rises from $0.266$ to $0.272$ Ha in aug-cc-pVTZ. With PBE0 the level is bound, at $-0.036$ Ha.

Whether the neutral atoms are locally stable at dissociation is thus decided by the curvature of the fragment energies, not by the missing exchange between the fragments. It remains to find where this curvature comes from, how large its effects are, and how to use the criterion in practice.
